\section*{The branching plane and the seam at a conical intersection, part 1}

(Sections cited here and not found follow in the second part.)

\section{Two surfaces that touch}

A molecule excited by light moves on an upper potential energy surface and can return to the lower one without emitting a photon where the two surfaces meet. A calculation that looks for such a place has to know how many independent distortions open the gap, which distortions they are, and how large the set of geometries is on which the gap stays closed. The energies alone are awkward guides, because the gap has a kink at the crossing and no gradient there. The electronic states are awkward too, because at an exact degeneracy any mixture of the two is again an eigenstate. The answer is carried by two vectors in nuclear coordinate space, the gradient difference $g$ and the coupling vector $h$.

\subsection{Setting}

Atomic units are used. The $N\ge 3$ nuclei have Cartesian coordinates $R\in\mathbb{R}^{3N}$, and a dot denotes the Euclidean product in this space. $H(R)$ is the electronic Hamiltonian, nuclear repulsion included, written as an $n\times n$ matrix in an orthonormal many-electron basis. The assumptions are:
\begin{enumerate}
\item $H(R)$ is real symmetric (no magnetic field, no spin--orbit coupling, fixed spin projection) and smooth in $R$ near $R_0$. A full configuration-interaction matrix over symmetrically orthogonalised Gaussian orbitals is an example.
\item $H_0=H(R_0)$ has a doubly degenerate eigenvalue $E_0$ with real orthonormal eigenvectors $|1\rangle,|2\rangle$, and all other eigenvalues $E_k$ obey $|E_k-E_0|\ge d>0$.
\item The geometry $R_0$ is not linear.
\item With $W_{IJ}=\langle I|\nabla H(R_0)|J\rangle$ and
\begin{equation}
s=\tfrac12(W_{11}+W_{22}),\quad g=\tfrac12(W_{22}-W_{11}),\quad h=W_{12}=W_{21},
\label{eq:def}
\end{equation}
the vectors $g$ and $h$ are linearly independent.
\end{enumerate}
The result has three parts. The gap opens at first order in a displacement $x$ exactly when $x$ has a component in the plane spanned by $g$ and $h$. The pair $(g,h)$ is fixed only up to a joint rotation and a reflection. The degenerate geometries near $R_0$ form a smooth manifold of dimension $3N-2$, which is $3N-8$ once overall translation and rotation are removed.

One identity is used several times. For any antisymmetric matrix $\Lambda$ and eigenvectors of $H_0$,
\begin{equation}
\langle I|[\Lambda,H_0]|J\rangle=\Lambda_{IJ}E_J-E_I\Lambda_{IJ}=(E_J-E_I)\Lambda_{IJ},
\label{eq:comm}
\end{equation}
which vanishes for $I,J\in\{1,2\}$. A different smooth orthonormal basis that spans the same space at each $R$ replaces $H$ by $VHV^T$ with $V(R)$ orthogonal and $V(R_0)=1$. Differentiating $VV^T=1$ shows that each component of $\nabla V$ is antisymmetric, so $\nabla(VHV^T)=\nabla H+[\nabla V,H_0]$. By \eqref{eq:comm} the vectors $s,g,h$ do not depend on which such basis is used, for example on how the orbitals are orthogonalised. A finite basis that spans a different space away from $R_0$, such as functions left fixed while the nuclei move, defines a different $H(R)$ and in general different vectors.

\section{First derivation: eliminating the other states}

\subsection{An exact two-by-two problem}

Keep the eigenvectors of $H_0$ as a fixed basis, call the pair space $P$ and the rest $Q$, and set $R=R_0+x$, $E=E_0+\epsilon$. The eigenvalue equation splits into
\begin{align}
(H_{PP}-E)c_P+H_{PQ}c_Q&=0,\\
H_{QP}c_P+(H_{QQ}-E)c_Q&=0 .
\end{align}
For $|\epsilon|\le d/4$, and $|x|$ small enough that $H_{QQ}$ has changed by at most $d/4$ in norm, every eigenvalue of $H_{QQ}$ is at least $d/2$ from $E$, so $\|(H_{QQ}-E)^{-1}\|\le 2/d$. The second line then gives $c_Q=-(H_{QQ}-E)^{-1}H_{QP}c_P$, and the first becomes
\begin{align}
[K(x,\epsilon)-\epsilon]\,c_P&=0, \label{eq:part}\\
K(x,\epsilon)&=H_{PP}-E_0-H_{PQ}(H_{QQ}-E)^{-1}H_{QP}. \label{eq:K}
\end{align}
This is L\"owdin partitioning and it is exact: $c_P\mapsto(c_P,c_Q)$ is a one-to-one linear map from the solutions of \eqref{eq:part} onto the eigenvectors of $H$ with eigenvalue $E$.

At $x=0$ the basis diagonalises $H$, so $H_{PQ}(0)=0$ and $\|H_{PQ}\|\le c|x|$ for some constant $c$. The last term of \eqref{eq:K} is therefore at most $2c^2|x|^2/d$. Taylor expansion of $H_{PP}$, with $W_{11}=s-g$ and $W_{22}=s+g$ from \eqref{eq:def}, gives
\begin{equation}
K=\begin{pmatrix} s\cdot x-g\cdot x & h\cdot x\\ h\cdot x & s\cdot x+g\cdot x\end{pmatrix}+\mathcal{R}(x,\epsilon),\qquad \|\mathcal{R}\|\le C|x|^2 ,
\label{eq:Klin}
\end{equation}
where $C$ contains the second derivatives of $H_{PP}$ and the term $2c^2/d$. A third state close to the pair makes $d$ small and shrinks the region in which this bound guarantees that the linear term dominates.

\subsection{The cone and the branching plane}

The linear matrix in \eqref{eq:Klin} has the characteristic equation $(s\cdot x-\lambda)^2-(g\cdot x)^2-(h\cdot x)^2=0$, so its eigenvalues are $s\cdot x\pm\rho(x)$ with
\begin{equation}
\rho(x)=\sqrt{(g\cdot x)^2+(h\cdot x)^2}.
\end{equation}
Let $\lambda_\pm(x,\epsilon)$ be the eigenvalues of $K$. The larger eigenvalue of a symmetric $2\times2$ matrix is the maximum of $c^TKc$ over unit vectors and the smaller is the minimum, so adding a symmetric matrix shifts each by at most its norm. Hence $|\lambda_\pm-(s\cdot x\pm\rho)|\le C|x|^2$. The energies solve $\epsilon=\lambda_\pm(x,\epsilon)$. Since $\partial_\epsilon K=-H_{PQ}(H_{QQ}-E)^{-2}H_{QP}$ has norm at most $4c^2|x|^2/d^2<1$ for small $x$, the function $\epsilon-\lambda_\pm$ increases strictly with $\epsilon$. It is negative at $-d/4$ and positive at $d/4$ because $\lambda_\pm=O(|x|)$. Each sign thus gives exactly one root:
\begin{equation}
E_\pm=E_0+s\cdot x\pm\rho(x)+O(|x|^2),\qquad \Delta=E_+-E_-=2\rho(x)+O(|x|^2).
\label{eq:cone}
\end{equation}
Along a unit vector $u$, $\Delta(tu)/t\to2\rho(u)$ as $t\to0^+$. This limit is zero exactly when $g\cdot u=h\cdot u=0$. Splitting $x=x_\parallel+x_\perp$ with $x_\parallel\in\mathrm{span}(g,h)$ gives $\rho(x)=\rho(x_\parallel)$, and $\rho(x_\parallel)=0$ would make $x_\parallel$ orthogonal to the plane that contains it, so $x_\parallel=0$. The span of $g$ and $h$ is the branching plane. Over it the surfaces form a double cone, tilted by the in-plane part of $s$. In the $3N-2$ orthogonal directions the gap is $O(|x|^2)$.

\subsection{Mixing the two states}

$H_0$ is a multiple of the identity on the pair, so it prefers no basis. Every real orthonormal basis is obtained by a $2\times2$ orthogonal matrix, which is either a rotation
\begin{equation}
|1'\rangle=\cos\theta|1\rangle+\sin\theta|2\rangle,\qquad |2'\rangle=-\sin\theta|1\rangle+\cos\theta|2\rangle
\label{eq:mix}
\end{equation}
or a rotation followed by $|2'\rangle\to-|2'\rangle$. Write $\mathrm{c}=\cos\theta$, $\mathrm{s}_\theta=\sin\theta$ and expand the matrix elements:
\begin{align}
W_{1'1'}&=\mathrm{c}^2(s-g)+\mathrm{s}_\theta^2(s+g)+2\mathrm{c}\,\mathrm{s}_\theta h=s-g\cos2\theta+h\sin2\theta,\\
W_{2'2'}&=\mathrm{s}_\theta^2(s-g)+\mathrm{c}^2(s+g)-2\mathrm{c}\,\mathrm{s}_\theta h=s+g\cos2\theta-h\sin2\theta,\\
W_{1'2'}&=-\mathrm{c}\,\mathrm{s}_\theta(s-g)+\mathrm{c}\,\mathrm{s}_\theta(s+g)+(\mathrm{c}^2-\mathrm{s}_\theta^2)h .
\end{align}
Half the sum and half the difference of the first two lines, and the third line with $2\mathrm{c}\,\mathrm{s}_\theta=\sin2\theta$, give $s'=s$ and
\begin{equation}
g'=g\cos2\theta-h\sin2\theta,\qquad h'=g\sin2\theta+h\cos2\theta .
\label{eq:rot}
\end{equation}
The sign flip leaves the diagonal elements alone and sends $h'\to-h'$. The angle is doubled: $\theta=\pi$ changes the sign of both states and returns $g$ and $h$, while $\theta=\pi/4$ gives $g'=-h$, $h'=g$. The names gradient difference and coupling therefore belong to a choice of states and can be exchanged.

The rotation \eqref{eq:rot} acts on the labels. In general it is not a rigid turn of two arrows in nuclear space, as the products show. With $g^2=g\cdot g$ and $h^2=h\cdot h$,
\begin{align}
g'\cdot h'&=(g^2-h^2)\sin2\theta\cos2\theta+g\cdot h\,(\cos^22\theta-\sin^22\theta)\nonumber\\
&=\tfrac12(g^2-h^2)\sin4\theta+g\cdot h\cos4\theta, \label{eq:dot}\\
g'^2&=g^2\cos^22\theta+h^2\sin^22\theta-2g\cdot h\sin2\theta\cos2\theta\nonumber\\
&=\tfrac12(g^2+h^2)+\tfrac12(g^2-h^2)\cos4\theta-g\cdot h\sin4\theta . \label{eq:len}
\end{align}
In $g'g'^T+h'h'^T$ the cross terms carry $-\sin2\theta\cos2\theta$ from $g'$ and $+\sin2\theta\cos2\theta$ from $h'$ and cancel, so $gg^T+hh^T$ is invariant, and with it the trace $g^2+h^2$ and the function $\rho^2=x^T(gg^T+hh^T)x$. The area $|g\wedge h|=[g^2h^2-(g\cdot h)^2]^{1/2}$ is multiplied by the modulus of the determinant of the transformation, which is one. Equation \eqref{eq:len} is largest when the unit vector $(\cos4\theta,\sin4\theta)$ points along $(g^2-h^2,-2g\cdot h)$, that is at
\begin{equation}
\theta^*=\tfrac14\operatorname{atan2}(-2g\cdot h,\;g^2-h^2),
\label{eq:star}
\end{equation}
and \eqref{eq:dot} vanishes there, since it becomes proportional to $-(g^2-h^2)\,g\cdot h+g\cdot h\,(g^2-h^2)$. This orthogonal pair with $|g'|\ge|h'|$ gives the principal axes of the elliptic cone that the gap $2\rho$ forms over the plane. If $g^2=h^2$ and $g\cdot h=0$ this gap cone is circular, every $\theta$ gives an orthogonal pair, and $\theta^*$ is undefined.

The freedom is visible in a calculation that approaches the crossing along a ray $x=tu$ with $\rho(u)>0$. There the states are the adiabatic ones. Their $Q$ components are $O(t)$. In the basis \eqref{eq:mix} the linear matrix is diagonal with $|1'\rangle$ lower when $h'\cdot u=0$ and $g'\cdot u>0$. Inserting $\cos2\theta=g\cdot u/\rho(u)$ and $\sin2\theta=-h\cdot u/\rho(u)$ in \eqref{eq:rot} gives $h'\cdot u=0$ and $g'\cdot u=\rho(u)$, so
\begin{equation}
2\theta(u)=\operatorname{atan2}(-h\cdot u,\;g\cdot u).
\label{eq:ray}
\end{equation}
The remainder $\mathcal{R}$ changes the two arguments by $O(t^2)$ against a length $t\rho(u)$, so the angle is corrected by $O(t)$. Differentiating $H|\psi_J\rangle=E_J|\psi_J\rangle$ and projecting on $\langle\psi_I|$ gives
\begin{equation}
\langle\psi_I|\nabla H|\psi_J\rangle=\delta_{IJ}\nabla E_J+(E_J-E_I)\langle\psi_I|\nabla\psi_J\rangle .
\end{equation}
The left side tends to $W_{I'J'}$ with an error $O(t)$. Therefore
\begin{equation}
\tfrac12\nabla(E_2-E_1)\to g',\qquad (E_2-E_1)\langle\psi_1|\nabla\psi_2\rangle\to h' ,
\label{eq:adia}
\end{equation}
with the angle \eqref{eq:ray}. The derivative coupling diverges as $h'/(2t\rho(u))$. Here $\nabla\psi$ differentiates the coefficient vector. The physical derivative coupling also contains the derivative of the basis functions, a finite term that vanishes after multiplication by the gap. The direction of approach selects the member of the family \eqref{eq:rot} through the angle \eqref{eq:ray}, which a component of $u$ along the seam does not affect, and all members span the same plane.

\subsection{Rigid motions and the seam}

A translation or rotation of all nuclei is undone by the same motion of the electrons. If the basis consists of complete shells of real spherical-harmonic functions carried by the atoms, the motion mixes the functions of each shell by an orthogonal matrix $D$. The overlap matrix becomes $DSD^T$ and its inverse square root $DS^{-1/2}D^T$, so the orthogonalised orbitals mix by the same $D$ and the determinants by an orthogonal matrix $U$. Along a one-parameter motion $R(\varphi)$ with tangent $r$, $H(R(\varphi))=U(\varphi)H_0U(\varphi)^T$, and differentiation gives $r\cdot\nabla H=[\Lambda,H_0]$ with $\Lambda=U'(0)$ antisymmetric. By \eqref{eq:comm},
\begin{equation}
s\cdot r=g\cdot r=h\cdot r=0 .
\label{eq:rigid}
\end{equation}
The tangents have atomic components $r_A=a+\omega\times\xi_A$, with $\xi_A$ measured from the centroid. If all $r_A$ vanish, the sum over $A$ gives $a=0$, and $\omega\times\xi_A=0$ with $\omega\neq0$ puts all atoms on a line. For a nonlinear geometry the six tangents are independent.

Because of the one-to-one map below \eqref{eq:K}, $E_0+\epsilon$ is doubly degenerate exactly when the symmetric $2\times2$ matrix $K-\epsilon$ has a two-dimensional kernel, that is, when it is zero. These are three equations in the $3N+1$ unknowns $(x,\epsilon)$:
\begin{align}
\tfrac12(K_{11}+K_{22})-\epsilon&=s\cdot x-\epsilon+O(|x|^2)=0,\label{eq:c0}\\
\tfrac12(K_{22}-K_{11})&=g\cdot x+O(|x|^2)=0,\label{eq:cz}\\
K_{12}&=h\cdot x+O(|x|^2)=0.\label{eq:cx}
\end{align}
The implicit function theorem states that smooth equations whose Jacobian with respect to some of the unknowns is invertible fix those unknowns, locally and uniquely, as smooth functions of the others. The $\epsilon$-derivative of \eqref{eq:c0} is $-1$ at the origin, so $\epsilon=\bar\epsilon(x)=s\cdot x+O(|x|^2)$. Insert this in the other two equations and write $x=\alpha g+\beta h+x_\perp$. The Jacobian with respect to $(\alpha,\beta)$ is the Gram matrix of $g$ and $h$, with determinant $|g\wedge h|^2\neq0$ by assumption 4. Hence $\alpha$ and $\beta$ are unique smooth functions of $x_\perp$. The linear terms do not contain $x_\perp$, so $\alpha,\beta=O(|x_\perp|^2)$. The seam is a graph over the $(3N-2)$-dimensional space orthogonal to the plane and is tangent to it. Setting $x_\perp=0$ shows that $R_0$ is the only degenerate point nearby within the plane.

To remove the rigid motions, let $Y$ be the $(3N-6)$-dimensional space orthogonal to the six tangents. The map that takes a rigid motion $\Omega$ and $y\in Y$ to $\Omega(R_0+y)$ has an invertible derivative at the origin, since the tangents and $Y$ together span $\mathbb{R}^{3N}$. By the inverse function theorem $y$ is a local coordinate for the shape. The spectrum depends on $y$ only. By \eqref{eq:rigid} $g$ and $h$ lie in $Y$, so the argument above runs unchanged inside $Y$ and leaves
\begin{equation}
(3N-6)-2=3N-8
\end{equation}
free shape coordinates.

Two consequences follow for a step $t\tau$ with $\tau$ a unit tangent. Let the traceless part of $K$ at $t\tau$ have components $t^2q_z$ and $t^2q_x$ in \eqref{eq:cz} and \eqref{eq:cx}, up to $O(t^3)$. The gap on the straight line is $2t^2|q|$ with $|q|^2=q_z^2+q_x^2$. In the principal frame the correction $a\hat g+b\hat h$ obeys $a|g|+t^2q_z=0$ and $b|h|+t^2q_x=0$, so at leading order
\begin{equation}
\frac{t^2|q|}{|g|}\le\sqrt{a^2+b^2}\le\frac{t^2|q|}{|h|}.
\label{eq:bracket}
\end{equation}
The common energy on the seam is $\bar\epsilon=t\,s\cdot\tau+O(t^2)$, so a stationary point of the seam energy requires $s$ to lie in the branching plane.

\section{Second derivation: geometry in the space of matrices}

\subsection{Degenerate matrices have codimension two}

Forget the molecule and consider the vector space $\mathrm{Sym}(n)$ of real symmetric matrices with the product $\operatorname{tr}(XY)$. In the eigenbasis $H_0=E_0 1_2\oplus B_0$. Define
\begin{equation}
\Phi(k,A,B)=e^{\kappa}(A\oplus B)e^{-\kappa},\qquad \kappa=\begin{pmatrix}0&-k^T\\ k&0\end{pmatrix},
\end{equation}
with $A$ symmetric $2\times2$, $B$ symmetric $(n-2)\times(n-2)$ and $k$ an arbitrary $(n-2)\times 2$ matrix. Since $\kappa$ is antisymmetric, $e^\kappa$ is orthogonal and $\Phi$ has the eigenvalues of $A$ and $B$. The parameters number $3+\tfrac12(n-2)(n-1)+2(n-2)=\tfrac12n(n+1)$, the dimension of $\mathrm{Sym}(n)$. At $(0,E_01_2,B_0)$ the first-order change is $\delta A\oplus\delta B+[\delta\kappa,H_0]$. The lower-left block of $\delta\kappa H_0$ is $\delta k\,E_0$, that of $H_0\delta\kappa$ is $B_0\delta k$, and the diagonal blocks of both vanish, so
\begin{equation}
\delta\Phi=\begin{pmatrix}\delta A&-\delta k^T(B_0-E_0)\\-(B_0-E_0)\delta k&\delta B\end{pmatrix}.
\label{eq:dPhi}
\end{equation}
$B_0-E_0$ is invertible by assumption 2, so $\delta\Phi=0$ forces all variations to vanish and the derivative is invertible. By the inverse function theorem $(k,A,B)$ are smooth coordinates on a neighbourhood of $H_0$. Reading off the upper-left block of \eqref{eq:dPhi},
\begin{equation}
A(X)=E_01_2+(X-H_0)_{PP}+O(\|X-H_0\|^2).
\label{eq:AX}
\end{equation}
The two eigenvalues of $X$ near $E_0$ are those of $A(X)$, and they coincide exactly when the traceless part $A^\circ=A-\tfrac12(\operatorname{tr}A)1_2$ vanishes. The set $\Sigma$ of degenerate matrices is thus the zero set of two of the coordinates, a submanifold of codimension two. By \eqref{eq:AX} its tangent space at $H_0$ consists of all $\delta X$ whose pair block is a multiple of the identity. Its normal space $\mathcal{N}$ is the two-dimensional space of traceless symmetric operators on the pair space.

\subsection{Pulling the structure back to the nuclei}

The molecule is a smooth map $R\mapsto H(R)$, and the seam is the preimage of $\Sigma$, the zero set of $F(x)=A^\circ(H(R_0+x))$. By \eqref{eq:AX} and the chain rule its derivative is the linear map
\begin{equation}
L:\mathbb{R}^{3N}\to\mathcal{N},\qquad Lx=\left[(x\cdot\nabla H)_{PP}\right]^\circ ,
\end{equation}
which is defined by the pair space alone and needs no choice of $|1\rangle,|2\rangle$. A traceless symmetric $2\times2$ matrix has eigenvalues $\pm\mu$ and $\operatorname{tr}(A^\circ)^2=2\mu^2$, so with $\Delta=2\mu$
\begin{equation}
\Delta^2=2\operatorname{tr}F(x)^2=2\operatorname{tr}(Lx)^2+O(|x|^3).
\label{eq:D}
\end{equation}
The squared gap is smooth although the gap is not. The gap opens at first order exactly when $Lx\neq0$, and the branching space is the orthogonal complement of $\ker L$.

If $L$ maps onto $\mathcal{N}$, the map $H(R)$ crosses $\Sigma$ transversally. Two nuclear coordinates can then be chosen on which $L$ is invertible, and the implicit function theorem makes the zero set of $F$ a manifold of dimension $3N-2$ with tangent space $\ker L$. For the rigid motions it is enough that they preserve the spectrum. The curve $R(\varphi)$ stays in the seam, so $F(R(\varphi))=0$ and its derivative gives $Lr=0$. The mean energy $\tfrac12\operatorname{tr}A$ is constant on the curve, which gives $s\cdot r=0$. The seam is a union of rigid orbits, each six-dimensional for a nonlinear geometry, and in the shape coordinates $y$ its dimension is $(3N-2)-6=3N-8$.

Two derivations have now shown which displacements open the gap at first order and that the seam has $3N-8$ free shape coordinates. It remains to recover $g$ and $h$ as the components of $L$, to compare what the two derivations assume, and to test the results numerically on H$_4^+$ and H$_3$.
